## Hydrogen in B-doped Si annealed in H₂

**Premises.** The gas fixes the hydrogen chemical potential $\mu=\tfrac12\mu_{\mathrm{H_2}}$. Boron is fully ionised at concentration $N_A$, there are no other donors, and no B–H pairs form. Carriers are nondegenerate, so $np=n_i^2$. Hydrogen is dilute. Temperature: 700 K; $N_A=$ 10¹⁸ cm⁻³.

Assumed model parameters: $n_i=$ 3 × 10¹⁶ cm⁻³, and ratios $K_+=[\mathrm H^+]/p=$ 3, $K_-=[\mathrm H^-]/n=$ 0.5.

### Wrong attempt

*This derivation is wrong.*

1. Before hydrogen enters, $p=N_A$.
2. The gas therefore supplies a content $N_H=K_+N_A=$ 3.00 × 10¹⁸ cm⁻³, all of it H⁺.
3. Neutrality gives $p-n=N_A-N_H=(1-K_+)N_A$.
4. Since $K_+>1$, the crystal turns n-type, with $n\approx(K_+-1)N_A=$ 2.00 × 10¹⁸ cm⁻³.

### Symptom

This $n$ implies $p=n_i^2/n=$ 4.50 × 10¹⁴ cm⁻³. The gas then demands $[\mathrm H^+]=K_+p=$ 1.35 × 10¹⁵ cm⁻³, which contradicts the content in line 2.

### Faulty line

Line 2. It freezes the content at its value for the hydrogen-free $p$. Fixed $\mu$ fixes the ratio $[\mathrm H^+]/p$, not $[\mathrm H^+]$: as $p$ falls, so does $[\mathrm H^+]$.

### Mended derivation

Measure energies from the valence band edge. Let $E_\pm$ be the free energy of H$^\pm$ at $E_F=0$ and $\mu=0$, and let both charge states have $N_s$ sites. Then

$$[\mathrm H^\pm]=N_s\,e^{-(E_\pm-\mu\pm E_F)/kT}.$$

With $p=N_v e^{-E_F/kT}$ and $n=N_c e^{-(E_g-E_F)/kT}$,

$$K_+=\frac{N_s}{N_v}e^{(\mu-E_+)/kT},\qquad K_-=\frac{N_s}{N_c}e^{(\mu-E_-+E_g)/kT}.$$

Neither depends on $E_F$. Neutrality, $p+[\mathrm H^+]=n+[\mathrm H^-]+N_A$, becomes

$$p(1+K_+)-\frac{n_i^2}{p}(1+K_-)=N_A,$$

$$p=\frac{N_A+\sqrt{N_A^2+4(1+K_+)(1+K_-)n_i^2}}{2(1+K_+)}.$$

For $4(1+K_+)(1+K_-)n_i^2\ll N_A^2$ this reduces to

$$\boxed{p\approx\frac{N_A}{1+K_+}}$$

**Limit of large $K$.** At fixed temperature, raising $\mu$ multiplies $K_+$ and $K_-$ by the same factor. As both grow, $p\to n_i\sqrt{K_-/K_+}$, so $[\mathrm H^+]/[\mathrm H^-]\to1$ and

$$E_F\to\varepsilon(+/-)=\tfrac12(E_--E_+),$$

provided this level leaves the carriers nondegenerate.

**Net donor.** Since $[\mathrm H^+]/[\mathrm H^-]=e^{2[\varepsilon(+/-)-E_F]/kT}$, hydrogen is a net donor for every $E_F$ below $\varepsilon(+/-)$. If $\varepsilon(+/-)$ lies above the conduction band edge, that covers the whole gap.

### Size of the error

| | Wrong | Mended (full root) |
|---|---|---|
| $p$ (cm⁻³) | 4.50 × 10¹⁴ | 2.51 × 10¹⁷ |
| $n$ (cm⁻³) | 2.00 × 10¹⁸ | 3.58 × 10¹⁵ |
| $[\mathrm H^+]$ (cm⁻³) | 3.00 × 10¹⁸ | 7.54 × 10¹⁷ |

The short formula gives $p=$ 2.50 × 10¹⁷ cm⁻³. The model crystal stays p-type. The slip predicts the wrong carrier type, overstates $[\mathrm H^+]$ by a factor of 3.98, and puts the Fermi level too high by

$$\Delta E_F=kT\ln\frac{p_{\text{mended}}}{p_{\text{wrong}}},$$

which is 0.382 eV.